# Tilted implantation of dense fins: shadowing and sidewall dose: a numerical check

```python
# Result under test: for fins of height H and gap S, the largest beam tilt
# (from the wafer normal, across the fins) that reaches the wall foot obeys
# tan(tilt) = S/H; two opposite equal implants then give an incident areal
# dose ratio wall/top = S/(2H). W is fin width; lengths are in nm.
# Fluence is counted per area perpendicular to the beam, in ions/cm2.
import numpy as np

H, S, W = 40.0, 20.0, 10.0
PITCH = W + S
total_fluence = 1.0e15
beam_fluence = total_fluence / 2
path_length = 5.0


def surfaces(height):
    """Straight faces of nine fins: kind, fin index, start, end."""
    faces = []
    for k in range(-4, 5):
        a, b, c = k * PITCH, k * PITCH + W, (k + 1) * PITCH
        faces += [("left", k, (a, 0.0), (a, height)),
                  ("top", k, (a, height), (b, height)),
                  ("right", k, (b, height), (b, 0.0)),
                  ("floor", k, (b, 0.0), (c, 0.0))]
    return faces


def trace(x, z, dx, dz, faces):
    """First face met by each ray (-1 if none) and height of impact."""
    best = np.full(x.shape, np.inf)
    which = np.full(x.shape, -1)
    for i, (_, _, start, end) in enumerate(faces):
        ex, ez = end[0] - start[0], end[1] - start[1]
        cross = dx * ez - dz * ex
        ax, az = start[0] - x, start[1] - z
        t = (ax * ez - az * ex) / cross
        s = (ax * dz - az * dx) / cross
        hit = (t > 0) & (s >= 0) & (s <= 1) & (t < best)
        best[hit] = t[hit]
        which[hit] = i
    z_hit = np.where(which >= 0, z + np.where(which >= 0, best, 0) * dz, np.nan)
    return which, z_hit


FACES = surfaces(H)
INDEX = {(f[0], f[1]): i for i, f in enumerate(FACES)}


def implant(tilt, sign, n=120000, half_width=60.0):
    """Ions per unit fin length and unit fluence on faces of the middle fin."""
    dx, dz = sign * np.sin(tilt), -np.cos(tilt)
    dq = 2 * half_width / n
    q = -half_width + (np.arange(n) + 0.5) * dq
    x = W / 2 - 300 * dx - q * dz
    z = H / 2 - 300 * dz + q * dx
    which, z_hit = trace(x, z, dx, dz, FACES)
    count = {kind: dq * np.sum(which == INDEX[(kind, 0)])
             for kind in ("left", "top", "right", "floor")}
    lit_wall = "left" if sign > 0 else "right"
    return count, z_hit[which == INDEX[(lit_wall, 0)]]


def largest_tilt(height):
    """Bisection: look back from the wall foot to see if the sky is open."""
    faces = surfaces(height)
    low, high = np.radians(5), np.radians(60)
    for _ in range(45):
        mid = (low + high) / 2
        seen, _z = trace(np.array([-1e-8]), np.array([1e-8]),
                         -np.sin(mid), np.cos(mid), faces)
        if seen[0] == -1:
            low = mid
        else:
            high = mid
    return low


# Limiting tilt: ray search against the formula
tilt_max = np.arctan(S / H)
tilt_found = largest_tilt(H)
assert abs(tilt_found - tilt_max) < 1e-7

# Doses at tilts below, at and above the limit
rows = []
one_degree = np.radians(1)
for tilt in (np.radians(15), tilt_max - one_degree, tilt_max,
             tilt_max + one_degree, np.radians(35)):
    plus, heights = implant(tilt, +1)
    minus, _ = implant(tilt, -1)
    both = {k: plus[k] + minus[k] for k in plus}
    wall, top = both["left"] / H, both["top"] / W
    lit = H - heights.min()
    expected_lit = min(H, S / np.tan(tilt))
    assert abs(lit - expected_lit) < 0.01
    assert abs(top - 2 * np.cos(tilt)) < 1e-3
    assert abs(plus["left"] / expected_lit - np.sin(tilt)) < 1e-3
    assert plus["right"] == 0 and minus["left"] == 0
    assert abs(both["left"] - both["right"]) < 0.005
    expected_ratio = min(np.tan(tilt) / 2, S / (2 * H))
    assert abs(wall / top - expected_ratio) < 5e-4
    # Wall dose is uniform over the lit height
    bins, _ = np.histogram(heights, bins=8, range=(H - expected_lit, H))
    assert np.ptp(bins) / bins.mean() < 0.003
    # All ions crossing one pitch must be found on its faces
    assert abs(sum(both.values()) - 2 * PITCH * np.cos(tilt)) < 0.01
    rows.append((np.degrees(tilt), lit, wall / top, both["floor"] / S,
                 wall, top))
at_limit = rows[2]
assert at_limit[3] < 1e-3
ratio = at_limit[2]

# Leakage through top edges: step along straight paths in the solid
sin_t, cos_t = np.sin(tilt_max), np.cos(tilt_max)
entry = (np.arange(2000) + 0.5) * W / 2000
steps = np.linspace(0, path_length, 1001)[1:]
xs = entry[:, None] + steps * sin_t
zs = H - steps * cos_t + 0 * xs
outside = ~((xs % PITCH < W) & (zs > 0) & (zs < H))
leaks = outside.any(axis=1)
first = outside.argmax(axis=1)
leak_fraction = leaks.mean()
assert abs(leak_fraction - path_length * sin_t / W) < 2e-3
ids = np.flatnonzero(leaks)
landing, _ = trace(xs[ids, first[ids]], zs[ids, first[ids]],
                   sin_t, -cos_t, FACES)
assert np.all(landing == INDEX[("floor", 0)])
retained_ratio = ratio / (1 - leak_fraction)

# Further neglected effects, with rough assumed inputs
cap = 5.0
tilt_cap = largest_tilt(H + cap)
assert abs(np.tan(tilt_cap) - S / (H + cap)) < 1e-7
extra_reflection = 0.10
sputter_yield, atom_density = 2.0, 5e22
wall_dose = at_limit[4] * beam_fluence
top_dose = at_limit[5] * beam_fluence
recession = sputter_yield * wall_dose / atom_density * 1e7
straggle = 2.0
diffusivity, anneal_time = 1e-14, 1.0
diffusion_length = 2 * np.sqrt(diffusivity * anneal_time) * 1e7

print(f"fin height, gap, width: {H:.0f}, {S:.0f}, {W:.0f} nm")
print(f"total fluence, per implant: {total_fluence:.2e}, {beam_fluence:.2e} cm^-2")
print(f"largest tilt, ray search: {np.degrees(tilt_found):.3f} deg")
print(f"largest tilt, arctan(S/H): {np.degrees(tilt_max):.3f} deg")
print(f"sin, cos, tan of largest tilt: {sin_t:.4f}, {cos_t:.4f}, {np.tan(tilt_max):.4f}")
print(f"traced wall dose at largest tilt: {wall_dose:.3e} cm^-2")
print(f"traced top dose at largest tilt: {top_dose:.3e} cm^-2")
print(f"traced wall/top ratio: {ratio:.4f}")
print(f"formula S/(2H): {S / (2 * H):.4f}")
print("Traced: tilt (deg), lit height (nm), height-averaged wall/top ratio,")
print("  mean floor dose / fluence of one implant")
for r in rows:
    print(f"  {r[0]:.2f}  {r[1]:.2f}  {r[2]:.4f}  {r[3]:.4f}")
print(f"local wall/top ratio in lit part at 35 deg: {np.tan(np.radians(35)) / 2:.4f}")
print(f"dry foot for tilt 1 deg too large: {H - rows[3][1]:.2f} nm")
print("Neglected effects (rough assumed inputs):")
print(f"path length in solid: {path_length:.1f} nm")
print(f"depth reached normal to wall: {path_length * sin_t:.2f} nm")
print(f"descent along wall inside fin: {path_length * cos_t:.2f} nm")
print(f"top ions leaking through edge: {100 * leak_fraction:.1f} %")
print(f"floor strip hit by leaked ions, each side: {path_length * sin_t:.2f} nm")
print(f"retained wall/top ratio with leakage: {retained_ratio:.3f}")
print(f"cap left on fin: {cap:.0f} nm; largest tilt: {np.degrees(tilt_cap):.2f} deg")
print(f"wall/cap-top ratio with cap: {np.tan(tilt_cap) / 2:.4f}")
print(f"incidence angle from wall normal: {90 - np.degrees(tilt_max):.2f} deg")
print(f"extra wall reflection: {100 * extra_reflection:.0f} %; "
      f"ratio without recapture: {ratio * (1 - extra_reflection):.4f}")
print(f"sputter yield: {sputter_yield:.1f} atoms/ion; density: {atom_density:.1e} cm^-3")
print(f"sputter recession of wall: {recession:.3f} nm")
print(f"straggle: {straggle:.1f} nm; share of fin height: {100 * straggle / H:.1f} %")
print(f"anneal diffusivity: {diffusivity:.1e} cm2/s; time: {anneal_time:.1f} s")
print(f"diffusion length 2*sqrt(D*t): {diffusion_length:.2f} nm")
print("tests ok")
```

Running it gives:

```
fin height, gap, width: 40, 20, 10 nm
total fluence, per implant: 1.00e+15, 5.00e+14 cm^-2
largest tilt, ray search: 26.565 deg
largest tilt, arctan(S/H): 26.565 deg
sin, cos, tan of largest tilt: 0.4472, 0.8944, 0.5000
traced wall dose at largest tilt: 2.236e+14 cm^-2
traced top dose at largest tilt: 8.944e+14 cm^-2
traced wall/top ratio: 0.2500
formula S/(2H): 0.2500
Traced: tilt (deg), lit height (nm), height-averaged wall/top ratio,
  mean floor dose / fluence of one implant
  15.00  40.00  0.1340  0.8966
  25.57  40.00  0.2392  0.0781
  26.57  40.00  0.2500  0.0000
  27.57  38.31  0.2500  0.0000
  35.00  28.56  0.2500  0.0000
local wall/top ratio in lit part at 35 deg: 0.3501
dry foot for tilt 1 deg too large: 1.69 nm
Neglected effects (rough assumed inputs):
path length in solid: 5.0 nm
depth reached normal to wall: 2.24 nm
descent along wall inside fin: 4.47 nm
top ions leaking through edge: 22.4 %
floor strip hit by leaked ions, each side: 2.24 nm
retained wall/top ratio with leakage: 0.322
cap left on fin: 5 nm; largest tilt: 23.96 deg
wall/cap-top ratio with cap: 0.2222
incidence angle from wall normal: 63.43 deg
extra wall reflection: 10 %; ratio without recapture: 0.2250
sputter yield: 2.0 atoms/ion; density: 5.0e+22 cm^-3
sputter recession of wall: 0.089 nm
straggle: 2.0 nm; share of fin height: 5.0 %
anneal diffusivity: 1.0e-14 cm2/s; time: 1.0 s
diffusion length 2*sqrt(D*t): 2.00 nm
tests ok
```
